# Loop Work and Energy Drift from a Rotational Force Error: verification in Python

```python
# RESULT UNDER TEST
# A particle (mass m) in the well V = k r^2/2 feels the predicted force
#   F = -k r + kappa*(-y, x).
# The rotational term does work 2*pi*kappa*R^2 on a counterclockwise circle of
# radius R, and in the isotropic well it makes the energy grow systematically.
# Symbols: k stiffness, kappa rotational coefficient, R radius, T temperature,
#   gamma growth rate of the amplitude, omega_p angular frequency of the spiral,
#   L angular momentum, E = kinetic energy + true well energy.
# Complex notation: z = x + i y, so the rotational force is i*kappa*z.
# Working units: eV, nm, ps; mass in eV ps^2/nm^2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import expm, solve_continuous_lyapunov

mass_u = 16.0
mass = mass_u * sc.atomic_mass * 1e6 / sc.e
k = 1000.0
kappa = 0.01 * k
R = 0.01
T = 300.0
kT = sc.k * T / sc.e
hbar = sc.hbar / sc.e * 1e12          # eV ps
omega = np.sqrt(k / mass)


def growth_rate(rot):
    return np.sqrt((np.hypot(k, rot) - k) / (2 * mass))


gamma = growth_rate(kappa)
omega_p = kappa / (2 * mass * gamma)


def system_matrix(kx, ky, rot, friction=0.0):
    """Linear equations of motion for (x, y, vx, vy)."""
    return np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                     [-kx / mass, -rot / mass, -friction, 0],
                     [rot / mass, -ky / mass, 0, -friction]], float)


# ---- work on closed curves, by direct summation of F.dl
def loop_work(rot, kx, ky, a, b, x0, y0, sense=1):
    n = 2000
    th = sense * 2 * np.pi * np.arange(n) / n
    x, y = x0 + a * np.cos(th), y0 + b * np.sin(th)
    dx, dy = -a * np.sin(th), b * np.cos(th)
    fx, fy = -kx * x - rot * y, -ky * y + rot * x
    return np.sum(fx * dx + fy * dy) * sense * 2 * np.pi / n


work_formula = 2 * np.pi * kappa * R**2
work_ccw = loop_work(kappa, k, k, R, R, 0, 0)
work_cw = loop_work(kappa, k, k, R, R, 0, 0, -1)
assert abs(work_ccw / work_formula - 1) < 1e-10
assert abs(work_cw / work_formula + 1) < 1e-10
ellipse = loop_work(kappa, 1.3 * k, k, R, 0.4 * R, 2 * R, -R)
assert abs(ellipse / (2 * kappa * np.pi * R * 0.4 * R) - 1) < 1e-9
assert abs(loop_work(0, 1.3 * k, k, R, 0.4 * R, 2 * R, -R)) < 1e-12

# ---- growth rate and frequency against the eigenvalues of the motion
eig = np.linalg.eigvals(system_matrix(k, k, kappa))
top = eig[np.argmax(eig.real)]
assert abs(top.real / gamma - 1) < 1e-6
assert abs(abs(top.imag) / omega_p - 1) < 1e-6


# ---- numerical trajectories, with optional quartic stiffening
def energy(z, v, quartic=0.0):
    r2 = abs(z)**2
    return 0.5 * mass * abs(v)**2 + 0.5 * k * r2 + 0.25 * k * quartic * r2**2


def trajectory(z0, v0, times, quartic=0.0):
    def rhs(t, s):
        z, v = s
        f = -k * z * (1 + quartic * abs(z)**2) + 1j * kappa * z
        return np.array([v, f / mass])
    sol = solve_ivp(rhs, (times[0], times[-1]), np.array([z0, v0], complex),
                    method="DOP853", t_eval=times, rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y


turn = 2 * np.pi / omega_p
lam = gamma + 1j * omega_p
z, v = trajectory(R, lam * R, np.array([0, turn]))
gain_turn = energy(z[1], v[1]) / energy(z[0], v[0]) - 1
assert abs(gain_turn - np.expm1(4 * np.pi * gamma / omega_p)) < 1e-6
assert abs(gain_turn / (2 * np.pi * kappa / k) - 1) < 0.05   # next order: pi*kappa/k
z, v = trajectory(R, -lam * R, np.array([0, turn]))
loss_turn = energy(z[1], v[1]) / energy(z[0], v[0]) - 1
assert abs(loss_turn - np.expm1(-4 * np.pi * gamma / omega_p)) < 1e-6

# ---- balance laws in an anharmonic central well, clockwise start
b_len = 0.1
quartic = 1 / b_len**2
times = np.linspace(0, 2.5, 20001)
z, v = trajectory(R, -0.6j * omega * R, times, quartic)
L = mass * (np.conj(z) * v).imag
E_cw = energy(z, v, quartic)
dL = kappa * simpson(abs(z)**2, x=times)
dE = kappa / mass * simpson(L, x=times)
assert abs((L[-1] - L[0]) / dL - 1) < 1e-5
assert abs((E_cw[-1] - E_cw[0]) - dE) < 1e-5 * E_cw[0]
assert np.all(np.diff(L) > 0) and L[0] < 0 < L[-1]
i_min = int(np.argmin(E_cw))
assert 0 < i_min < len(times) - 1

# ---- thermal ensemble: propagate the exact covariance matrix
def mean_energy(cov, kx, ky):
    return 0.5 * (kx * cov[0, 0] + ky * cov[1, 1] + mass * (cov[2, 2] + cov[3, 3]))


cov0 = np.diag([kT / k, kT / k, kT / mass, kT / mass])
for t in (0.3, 1.0, 2.0, 3.0):
    M = expm(system_matrix(k, k, kappa) * t)
    exact = mean_energy(M @ cov0 @ M.T, k, k)
    assert abs(exact / (2 * kT * np.cosh(2 * gamma * t)) - 1) < 1e-6
    M = expm(system_matrix(k, k, -kappa) * t)
    assert abs(mean_energy(M @ cov0 @ M.T, k, k) / exact - 1) < 1e-6
t_double = np.arccosh(2.0) / (2 * gamma)
M = expm(system_matrix(k, k, kappa) * 2.0)
E_th_2ps = mean_energy(M @ cov0 @ M.T, k, k)


# ---- velocity Verlet, released from rest at x = R; returns E/E(0)
def verlet(force, dt, t_end):
    z, v = complex(R), 0j
    f = force(z)
    out = [1.0]
    e0 = energy(z, v)
    for _ in range(int(round(t_end / dt))):
        v += 0.5 * dt * f / mass
        z += dt * v
        f = force(z)
        v += 0.5 * dt * f / mass
        out.append(energy(z, v) / e0)
    return np.array(out)


t_md = 2.0
cons = [np.max(abs(verlet(lambda q: -k * q, dt, t_md) - 1)) for dt in (1e-3, 5e-4)]
rot = [verlet(lambda q: (-k + 1j * kappa) * q, dt, t_md)[-1] for dt in (1e-3, 5e-4)]
assert 3.8 < cons[0] / cons[1] < 4.2
# tolerance covers the Verlet energy ripple (omega*dt)^2/4
assert all(abs(r / np.cosh(2 * gamma * t_md) - 1) < 5e-3 for r in rot)
s_err = kappa
sym = np.max(abs(verlet(lambda q: -k * q - 1j * s_err * np.conj(q), 5e-4, 20.0) - 1))
assert sym < s_err / (k - s_err) + 1e-3

# ---- unequal stiffnesses: threshold for growth and bounded beating
split = kappa
ev = np.linalg.eigvals(system_matrix(k + split / 2, k - split / 2, kappa)).real.max()
assert abs(ev / growth_rate(np.sqrt(kappa**2 - split**2 / 4)) - 1) < 1e-5
split = 2.2 * kappa
ev = np.linalg.eigvals(system_matrix(k + split / 2, k - split / 2, kappa)).real.max()
assert ev < 1e-6
split = 0.1 * k
kx, ky = k + split / 2, k - split / 2
step = expm(system_matrix(kx, ky, kappa) * 0.01)
cov = np.diag([kT / kx, kT / ky, kT / mass, kT / mass])
beat = 0.0
for _ in range(2000):
    cov = step @ cov @ step.T
    beat = max(beat, mean_energy(cov, kx, ky) / (2 * kT) - 1)
beat_formula = 2 * kappa**2 / (split**2 / 4 - kappa**2)
assert abs(beat / beat_formula - 1) < 0.1    # formula is leading order in split/k

# ---- Langevin thermostat: stationary covariance from the Lyapunov equation
friction = 2.0
noise = np.diag([0, 0, 2 * friction * kT / mass, 2 * friction * kT / mass])
A = system_matrix(k, k, kappa, friction)
assert np.linalg.eigvals(A).real.max() < 0
C = solve_continuous_lyapunov(A, -noise)
T_kin = mass * (C[2, 2] + C[3, 3]) / 2 * sc.e / sc.k
assert abs(T_kin / (T / (1 - kappa**2 / (mass * k * friction**2))) - 1) < 1e-6
friction_min = kappa / np.sqrt(mass * k)
for factor, stable in ((0.98, False), (1.02, True)):
    ev = np.linalg.eigvals(system_matrix(k, k, kappa, factor * friction_min)).real.max()
    assert (ev < 0) == stable

# ---- direct force model fitted to noisy labels of a curl-free force
n_lab, sigma, trials = 25, 0.5, 20000
rng = np.random.default_rng(7)
ang = 2 * np.pi * np.arange(n_lab) / n_lab
X = R * np.column_stack([np.cos(ang), np.sin(ang)])
labels = -k * X + sigma * rng.standard_normal((trials, n_lab, 2))
coef = np.linalg.pinv(X) @ labels            # coef[:, input, output]
kappa_fit = 0.5 * (coef[:, 0, 1] - coef[:, 1, 0])
kappa_rms = np.sqrt(np.mean(kappa_fit**2))
assert abs(kappa_rms / (sigma / (R * np.sqrt(n_lab))) - 1) < 0.03   # sampling error

# ---- sizes of neglected effects
E_quantum = hbar * omega / np.tanh(hbar * omega / (2 * kT))
ends = np.array([0, t_md])
zh, vh = trajectory(R, 1j * omega * R, ends)
zq, vq = trajectory(R, 1j * omega * R, ends, quartic)
ratio_h = energy(zh[1], vh[1]) / energy(zh[0], vh[0])
ratio_q = energy(zq[1], vq[1], quartic) / energy(zq[0], vq[0], quartic)

print(f"mass: {mass_u:.1f} u")
print(f"stiffness k: {k:.0f} eV/nm^2")
print(f"rotational coefficient kappa: {kappa:.1f} eV/nm^2")
print(f"loop radius R: {R:.3f} nm")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kB*T: {kT*1e3:.2f} meV")
print(f"angular frequency omega: {omega:.2f} rad/ps")
print(f"time of one turn: {turn*1e3:.1f} fs")
print(f"restoring force at R: {k*R:.2f} eV/nm")
print(f"rotational force at R: {kappa*R:.3f} eV/nm")
print(f"orbit energy k R^2: {k*R**2*1e3:.1f} meV")
print(f"work, counterclockwise loop: {work_ccw*1e3:.3f} meV")
print(f"same work converted: {work_ccw*sc.e:.3e} J")
print(f"work, clockwise loop: {work_cw*1e3:.3f} meV")
print(f"work / orbit energy: {100*work_ccw/(k*R**2):.2f} %")
print(f"free growing spiral, gain per turn: {100*gain_turn:.2f} %")
print(f"free decaying spiral, change per turn: {100*loss_turn:.2f} %")
print(f"amplitude growth rate gamma: {gamma:.4f} 1/ps")
print(f"energy growth rate 2 gamma: {2*gamma:.4f} 1/ps")
print("Clockwise start in quartic central well:")
print(f"  E at start: {E_cw[0]*1e3:.2f} meV")
print(f"  E at minimum: {E_cw[i_min]*1e3:.2f} meV")
print(f"  time of minimum: {times[i_min]:.2f} ps")
print(f"  E at {times[-1]:.1f} ps: {E_cw[-1]*1e3:.2f} meV")
print("Thermal ensemble:")
print(f"  mean E at start: {2*kT*1e3:.2f} meV")
print(f"  mean E after 2 ps: {E_th_2ps*1e3:.2f} meV")
print(f"  doubling time of mean E: {t_double:.2f} ps")
print(f"Verlet from rest, {t_md:.0f} ps:")
print(f"  kappa=0, max error, step 1 fs: {100*cons[0]:.4f} %")
print(f"  kappa=0, max error, step 0.5 fs: {100*cons[1]:.4f} %")
print(f"  with kappa, E/E0, step 1 fs: {rot[0]:.4f}")
print(f"  with kappa, E/E0, step 0.5 fs: {rot[1]:.4f}")
print(f"  shift of E/E0 on halving step: {rot[1]-rot[0]:.5f}")
print(f"symmetric error s: {s_err:.1f} eV/nm^2")
print(f"  max energy error in 20 ps: {100*sym:.2f} %")
print(f"Langevin friction rate: {friction:.1f} 1/ps")
print(f"  least friction for a steady state: {friction_min:.3f} 1/ps")
print(f"  kinetic temperature reached: {T_kin:.1f} K")
print(f"labels: {n_lab}, noise per component: {sigma:.2f} eV/nm")
print(f"  rms kappa learned: {kappa_rms:.2f} eV/nm^2")
print("Neglected effects:")
print(f"  stiffness difference assumed: {split:.0f} eV/nm^2")
print(f"  growth threshold, planar harmonic well: {2*kappa:.0f} eV/nm^2")
print(f"  largest mean energy excess then: {100*beat:.2f} %")
print(f"  leading-order formula for it: {100*beat_formula:.2f} %")
print(f"  vibration quantum hbar*omega: {hbar*omega*1e3:.2f} meV")
print(f"  quantum mean energy at T: {E_quantum*1e3:.2f} meV")
print(f"  quartic length b: {b_len:.2f} nm")
print(f"  circular start, E/E0 at 2 ps, harmonic: {ratio_h:.3f}")
print(f"  circular start, E/E0 at 2 ps, quartic: {ratio_q:.3f}")
print("finished without a failed check")
```

Printed output:

```
mass: 16.0 u
stiffness k: 1000 eV/nm^2
rotational coefficient kappa: 10.0 eV/nm^2
loop radius R: 0.010 nm
temperature: 300 K
thermal energy kB*T: 25.85 meV
angular frequency omega: 77.66 rad/ps
time of one turn: 80.9 fs
restoring force at R: 10.00 eV/nm
rotational force at R: 0.100 eV/nm
orbit energy k R^2: 100.0 meV
work, counterclockwise loop: 6.283 meV
same work converted: 1.007e-21 J
work, clockwise loop: -6.283 meV
work / orbit energy: 6.28 %
free growing spiral, gain per turn: 6.48 %
free decaying spiral, change per turn: -6.09 %
amplitude growth rate gamma: 0.3883 1/ps
energy growth rate 2 gamma: 0.7765 1/ps
Clockwise start in quartic central well:
  E at start: 68.25 meV
  E at minimum: 32.27 meV
  time of minimum: 1.78 ps
  E at 2.5 ps: 37.40 meV
Thermal ensemble:
  mean E at start: 51.70 meV
  mean E after 2 ps: 127.65 meV
  doubling time of mean E: 1.70 ps
Verlet from rest, 2 ps:
  kappa=0, max error, step 1 fs: 0.1508 %
  kappa=0, max error, step 0.5 fs: 0.0377 %
  with kappa, E/E0, step 1 fs: 2.4690
  with kappa, E/E0, step 0.5 fs: 2.4689
  shift of E/E0 on halving step: -0.00005
symmetric error s: 10.0 eV/nm^2
  max energy error in 20 ps: 0.52 %
Langevin friction rate: 2.0 1/ps
  least friction for a steady state: 0.777 1/ps
  kinetic temperature reached: 353.3 K
labels: 25, noise per component: 0.50 eV/nm
  rms kappa learned: 10.03 eV/nm^2
Neglected effects:
  stiffness difference assumed: 100 eV/nm^2
  growth threshold, planar harmonic well: 20 eV/nm^2
  largest mean energy excess then: 8.34 %
  leading-order formula for it: 8.33 %
  vibration quantum hbar*omega: 51.11 meV
  quantum mean energy at T: 67.54 meV
  quartic length b: 0.10 nm
  circular start, E/E0 at 2 ps, harmonic: 4.726
  circular start, E/E0 at 2 ps, quartic: 4.683
finished without a failed check
```
